# Coherent transmission through two donor levels in series: a numerical check

```python
# Coherent transmission through two aligned levels in series.
# Result under test, with x = E - e0 (level energy e0 = 0 here):
#   T(x) = Gamma^2 t^2 / [(x^2 - t^2 + Gamma^2/4)^2 + Gamma^2 t^2]
# Gamma: full width each level gets from its own contact
# t: matrix element between the levels (isolated pair splits by 2t)
# The single peak splits into two unit peaks when t > Gamma/2.
# Energies are in meV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

MEV = 1e-3 * const.e
KB = const.k / MEV


def green(energy, t, g1, g2, delta=0.0):
    """Matrix inverse of E - H - Sigma for an array of energies."""
    energy = np.atleast_1d(np.asarray(energy, dtype=float))
    h_eff = np.array([[delta / 2 - 0.5j * g1, t],
                      [t, -delta / 2 - 0.5j * g2]])
    return np.linalg.inv(energy[:, None, None] * np.eye(2) - h_eff)


def trans_matrix(energy, t, g1, g2, delta=0.0):
    return g1 * g2 * np.abs(green(energy, t, g1, g2, delta)[:, 0, 1])**2


def dos_matrix(energy, t, g):
    return -np.trace(green(energy, t, g, g), axis1=1, axis2=2).imag / np.pi


def trans_formula(x, t, g):
    return g**2 * t**2 / ((x**2 - t**2 + g**2 / 4)**2 + g**2 * t**2)


def scatter(energy, t, g, tau):
    """Wave matching on two chains; returns reflection, transmission."""
    v = np.sqrt(g * tau / 2)
    phase = np.exp(1j * np.arccos(-energy / (2 * tau)))
    # unknowns: reflected amplitude, level 1, level 2, transmitted amplitude
    a = np.array([[tau / phase, v, 0, 0],
                  [-v, energy, -t, 0],
                  [0, -t, energy, -v],
                  [0, 0, v, tau / phase]], dtype=complex)
    b = np.array([-tau * phase, v, 0, 0], dtype=complex)
    r, _, _, s = np.linalg.solve(a, b)
    return abs(r)**2, abs(s)**2


def count_peaks(y):
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:])))


def find_peak(func, guess):
    res = minimize_scalar(lambda x: -func(x)[0], method="bounded",
                          bounds=(0.5 * guess, 1.5 * guess),
                          options={"xatol": 1e-10})
    return res.x, -res.fun


gamma = 1.0
couplings = [0.2, 0.4, 0.5, 0.6, 1.5]
t_main = 1.5
grid = np.linspace(-5, 5, 1001)

# Scattering states against the closed formula, in the wide-band limit
for t in couplings:
    for x in np.linspace(-3.1, 3.3, 41):
        refl, tran = scatter(x, t, gamma, 1e6)
        assert abs(refl + tran - 1) < 1e-8
        assert abs(tran - trans_formula(x, t, gamma)) < 1e-5
    assert np.allclose(trans_matrix(grid, t, gamma, gamma),
                       trans_formula(grid, t, gamma), atol=1e-12)

# Poles separate for every t; the amplitude is a difference of resonances
for t in couplings:
    h_eff = np.array([[-0.5j * gamma, t], [t, -0.5j * gamma]])
    poles = np.linalg.eigvals(h_eff)
    poles = poles[np.argsort(poles.real)]
    assert np.allclose(poles, [-t - 0.5j * gamma, t - 0.5j * gamma])
    pair = 0.5 * (1 / (grid - t + 0.5j * gamma)
                  - 1 / (grid + t + 0.5j * gamma))
    assert np.allclose(pair, green(grid, t, gamma, gamma)[:, 0, 1])

# Thresholds found from numerical curvature at the centre
step = 1e-3


def rise(func, t):
    y = func(np.array([0.0, step]), t)
    return (y[1] - y[0]) / step**2


t_split = brentq(lambda t: rise(
    lambda e, c: trans_matrix(e, c, gamma, gamma), t), 0.2, 1.0)
t_dos = brentq(lambda t: rise(
    lambda e, c: dos_matrix(e, c, gamma), t), 0.1, 1.0)
assert abs(t_split - gamma / 2) < 1e-5
assert abs(t_dos - gamma / (2 * np.sqrt(3))) < 1e-5

# Number, position and height of the peaks
table = []
for t in couplings:
    curve = trans_matrix(grid, t, gamma, gamma)
    n_t = count_peaks(curve)
    n_d = count_peaks(dos_matrix(grid, t, gamma))
    assert n_t == (2 if t > gamma / 2 else 1)
    assert n_d == (2 if t > gamma / (2 * np.sqrt(3)) else 1)
    centre = trans_matrix(0.0, t, gamma, gamma)[0]
    assert abs(centre - gamma**2 * t**2
               / (t**2 + gamma**2 / 4)**2) < 1e-12
    pos, height = 0.0, centre
    if t > gamma / 2:
        guess = np.sqrt(t**2 - gamma**2 / 4)
        pos, height = find_peak(
            lambda x: trans_matrix(x, t, gamma, gamma), guess)
        assert abs(pos - guess) < 1e-5 and abs(height - 1) < 1e-9
    else:
        assert abs(curve.max() - centre) < 1e-12
    table.append((t, centre, pos, height, n_t, n_d))
x_peak = table[-1][2]
centre_main = table[-1][1]

# Flat top at threshold
half = brentq(lambda x: trans_matrix(x, gamma / 2, gamma, gamma)[0] - 0.5,
              0.1, 3.0)
assert abs(2 * half - np.sqrt(2) * gamma) < 1e-9

# Detuning by a stray field along the donor axis
spacing_nm, length_nm = 10.0, 30.0
field_mv_cm = 0.001
delta = const.e * field_mv_cm * 1e8 * spacing_nm * 1e-9 / MEV
w2 = t_main**2 + delta**2 / 4
x_det, h_det = find_peak(
    lambda x: trans_matrix(x, t_main, gamma, gamma, delta),
    np.sqrt(w2 - gamma**2 / 4))
assert abs(x_det - np.sqrt(w2 - gamma**2 / 4)) < 1e-5
assert abs(h_det - t_main**2 / w2) < 1e-9

# Unequal contact widths, including a strongly unequal test case
for g1, g2 in [(2.0, 0.5), (1.2, 0.8)]:
    x_pred = np.sqrt(t_main**2 - (g1**2 + g2**2) / 8)
    h_pred = (4 * g1 * g2 / (g1 + g2)**2
              / (1 - (g1 - g2)**2 / (16 * t_main**2)))
    x_uneq, h_uneq = find_peak(
        lambda x: trans_matrix(x, t_main, g1, g2), x_pred)
    assert abs(x_uneq - x_pred) < 1e-5 and abs(h_uneq - h_pred) < 1e-9
    edge = brentq(lambda t: rise(
        lambda e, c: trans_matrix(e, c, g1, g2), t), 0.1, 2.0)
    assert abs(edge - np.sqrt((g1**2 + g2**2) / 8)) < 1e-5

# Thermal average with the window -df/dE
s = np.linspace(-20, 20, 4001)
ds = s[1] - s[0]
sech2 = 1 / np.cosh(s)**2


def thermal(mu, temp):
    x = mu + 2 * KB * temp * s
    return np.sum(trans_formula(x, t_main, gamma) * sech2) * ds / 2


def thermal_curvature(temp):
    kernel = 4 * sech2 - 6 * sech2**2
    y = trans_formula(2 * KB * temp * s, t_main, gamma)
    return np.sum(y * kernel) * ds / (2 * (2 * KB * temp)**2)


mu_grid = np.linspace(0, 3, 301)
for temp in (1.0, 4.2):
    h = 0.01
    diff = (thermal(h, temp) - 2 * thermal(0, temp)
            + thermal(-h, temp)) / h**2
    assert abs(diff - thermal_curvature(temp)) < 1e-3
temp_merge = brentq(thermal_curvature, 1.0, 30.0)
below = [thermal(m, 0.95 * temp_merge) for m in mu_grid]
above = [thermal(m, 1.05 * temp_merge) for m in mu_grid]
assert np.argmax(below) > 0 and np.argmax(above) == 0

# Occupation without interaction, chemical potential at the lower peak
occ_quad = 2 * quad(lambda e: dos_matrix(e, t_main, gamma)[0],
                    -np.inf, -x_peak, epsabs=1e-9, limit=200)[0]
occ = 2 * sum(0.5 + np.arctan(2 * (-x_peak - p) / gamma) / np.pi
              for p in (-t_main, t_main))
assert abs(occ - occ_quad) < 1e-6

# Other neglected effects
eps_r, bind, valley_gap = 11.7, 45.0, 12.0
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r
                        * spacing_nm * 1e-9) / MEV
tau_band = 25.0
band_error = max(abs(scatter(x, t_main, gamma, tau_band)[1]
                     - trans_formula(x, t_main, gamma)) for x in grid)
g_quantum = const.e**2 / const.h * 1e6

print(f"Gamma = {gamma:.3f} meV")
print(f"lifetime hbar/Gamma = {const.hbar/(gamma*MEV)*1e12:.3f} ps")
print(f"transmission splits at t = {t_split:.4f} meV")
print(f"density of states splits at t = {t_dos:.4f} meV")
print(f"flat-top full width at threshold = {2*half:.4f} meV")
for t, centre, pos, height, n_t, n_d in table:
    print(f"t = {t:.2f} meV: T(0) = {centre:.4f}, T max = {height:.4f}")
    print(f"  peak at +/- {pos:.4f} meV; peaks in T: {n_t}, in DOS: {n_d}")
print(f"main case t = {t_main:.2f} meV")
print(f"peak separation = {2*x_peak:.4f} meV = {2*x_peak*MEV:.4e} J")
print(f"pole separation 2t = {2*t_main:.4f} meV")
print(f"e^2/h per spin = {g_quantum:.3f} uS")
print(f"centre conductance per spin = {g_quantum*centre_main:.3f} uS")
for temp in (1.0, 4.2):
    values = [thermal(m, temp) for m in mu_grid]
    print(f"{temp:.1f} K: kT = {KB*temp:.4f} meV")
    print(f"  thermal T: centre {values[0]:.4f}, max {max(values):.4f}")
print(f"thermal dip vanishes at {temp_merge:.2f} K")
print(f"kT at 300 K = {KB*300:.2f} meV")
print(f"donor spacing = {spacing_nm:.1f} nm, channel = {length_nm:.1f} nm")
print(f"stray field = {field_mv_cm:.4f} MV/cm, detuning = {delta:.3f} meV")
print(f"detuned peak: +/- {x_det:.4f} meV, height {h_det:.4f}")
print(f"unequal widths = {g1:.2f} and {g2:.2f} meV")
print(f"their peak: +/- {x_uneq:.4f} meV, height {h_uneq:.4f}")
print(f"contact band width = {4*tau_band:.1f} meV")
print(f"largest main-case change in T, centred band = {band_error:.4f}")
print(f"relative permittivity = {eps_r:.1f} (rough)")
print(f"interdonor Coulomb energy = {coulomb:.2f} meV")
print(f"occupation at lower peak, both spins = {occ:.3f} electrons")
print(f"valley-orbit gap = {valley_gap:.1f} meV (rough)")
print(f"valley shift t^2/gap per excited state = {t_main**2/valley_gap:.3f} meV")
print(f"direct-tunnelling barrier = {bind:.1f} meV (rough; Gamma above needs a shorter channel)")
for mass in (0.19, 0.92):
    kappa = np.sqrt(2 * mass * const.m_e * bind * MEV) / const.hbar
    direct = np.exp(-2 * kappa * length_nm * 1e-9)
    print(f"mass {mass:.2f} m_e: kappa = {kappa*1e-9:.3f} /nm")
    print(f"  direct tunnelling factor = {direct:.2e}")
print("no test failed")
```

Output:

```
Gamma = 1.000 meV
lifetime hbar/Gamma = 0.658 ps
transmission splits at t = 0.5000 meV
density of states splits at t = 0.2887 meV
flat-top full width at threshold = 1.4142 meV
t = 0.20 meV: T(0) = 0.4756, T max = 0.4756
  peak at +/- 0.0000 meV; peaks in T: 1, in DOS: 1
t = 0.40 meV: T(0) = 0.9518, T max = 0.9518
  peak at +/- 0.0000 meV; peaks in T: 1, in DOS: 2
t = 0.50 meV: T(0) = 1.0000, T max = 1.0000
  peak at +/- 0.0000 meV; peaks in T: 1, in DOS: 2
t = 0.60 meV: T(0) = 0.9675, T max = 1.0000
  peak at +/- 0.3317 meV; peaks in T: 2, in DOS: 2
t = 1.50 meV: T(0) = 0.3600, T max = 1.0000
  peak at +/- 1.4142 meV; peaks in T: 2, in DOS: 2
main case t = 1.50 meV
peak separation = 2.8284 meV = 4.5316e-22 J
pole separation 2t = 3.0000 meV
e^2/h per spin = 38.740 uS
centre conductance per spin = 13.947 uS
1.0 K: kT = 0.0862 meV
  thermal T: centre 0.3659, max 0.9334
4.2 K: kT = 0.3619 meV
  thermal T: centre 0.4645, max 0.6427
thermal dip vanishes at 8.75 K
kT at 300 K = 25.85 meV
donor spacing = 10.0 nm, channel = 30.0 nm
stray field = 0.0010 MV/cm, detuning = 1.000 meV
detuned peak: +/- 1.5000 meV, height 0.9000
unequal widths = 1.20 and 0.80 meV
their peak: +/- 1.4107 meV, height 0.9643
contact band width = 100.0 meV
largest main-case change in T, centred band = 0.0256
relative permittivity = 11.7 (rough)
interdonor Coulomb energy = 12.31 meV
occupation at lower peak, both spins = 1.216 electrons
valley-orbit gap = 12.0 meV (rough)
valley shift t^2/gap per excited state = 0.188 meV
direct-tunnelling barrier = 45.0 meV (rough; Gamma above needs a shorter channel)
mass 0.19 m_e: kappa = 0.474 /nm
  direct tunnelling factor = 4.53e-13
mass 0.92 m_e: kappa = 1.042 /nm
  direct tunnelling factor = 6.87e-28
no test failed
```
